# Can a fluorocarbon film feed oxide etching instead of stopping it?

**Question**

I have been thinking of the fluorocarbon film in a plasma etch as a lid: it covers the surface, keeps the reactants away and absorbs the ions, so etching must stop wherever there is film. Yet SiO₂ can be etched steadily while a film is present on it, and the same plasma can leave silicon almost untouched. How can one film do both? Is there a thickness at which it changes from helping to blocking?

**Answer**

A lid would have to be inert and opaque to ion energy. A thin fluorocarbon film under energetic ions is neither. It is a stock of fluorine and carbon lying on the oxide, and ions both pass through it and knock its atoms into the interface. Whether etching continues depends on the film's thickness and on whether its carbon can leave.

**What the film supplies**

Take a film of composition CF₂, with SiF₄ and CO as the volatile products. The atom balance is

$$\mathrm{SiO_2+2\,CF_2\rightarrow SiF_4+2\,CO}.$$

The film supplies the four fluorine atoms that remove silicon and the two carbon atoms that remove oxygen. Silicon contains no oxygen, so there

$$\mathrm{Si+2\,CF_2\rightarrow SiF_4+2\,C},$$

and the carbon stays behind. These balances say what is possible, not how fast it happens. The rate needs energy and mixing.

**How much ion energy gets through**

Let ions of mass $M$ and energy $E_0$ arrive at normal incidence on a film of thickness $h$. I treat collisions as hard-sphere collisions with one cross-section $\sigma$ for all pairs, so the mean free path is $l=1/(n_{\rm at}\sigma)$, with $n_{\rm at}$ the atomic density of the film.

In a head-on collision, a target atom of mass $m$ leaves at twice the centre-of-mass velocity, $2Mv/(M+m)$. It therefore takes the fraction

$$\gamma=\frac{\tfrac12 m\,[2Mv/(M+m)]^2}{\tfrac12Mv^2}=\frac{4Mm}{(M+m)^2}$$

of the ion energy. If the line of centres makes an angle $\varphi$ with the ion direction, the target recoils along that line and takes $\gamma\cos^2\varphi$. The impact parameter is proportional to $\sin\varphi$, and equal areas of the target disc are equally likely. Hence $\sin^2\varphi$, and so $\cos^2\varphi$, is uniform between 0 and 1, and the mean fractional loss is $\gamma/2$.

One third of the targets are C and two thirds are F, so $\bar\gamma=(\gamma_{\rm C}+2\gamma_{\rm F})/3$. Neglect ion deflection for the moment. The number $K$ of collisions is then Poisson distributed with mean $h/l$, and the mean energy that the ions themselves still carry at the interface, per incident ion, is

$$E(h)=E_0e^{-h/l}\sum_{K=0}^{\infty}\frac{(h/l)^K}{K!}\left(1-\frac{\bar\gamma}{2}\right)^K
=E_0e^{-h/\lambda},\qquad \lambda=\frac{2l}{\bar\gamma}.$$

The film is opaque to energy only when it is several $\lambda$ thick.

**How the same ions deliver film atoms**

Consider a recoil created a distance $d$ above the interface, and write $\mu=\cos\varphi$. Since $\mu^2$ is uniform, $\mu$ has probability density $2\mu$. The recoil must travel $d/\mu$, which it does without a further collision with probability $e^{-d/(l\mu)}$. Collisions occur at a rate $1/l$ per unit depth, so the number of film atoms delivered per ion is

$$s(h)=\int_0^h\frac{dd}{l}\int_0^1 2\mu\,e^{-d/(l\mu)}\,d\mu
=2\int_0^1\mu^2\left(1-e^{-h/(l\mu)}\right)d\mu
=\frac23-2E_4\!\left(\frac hl\right),$$

where $E_p(x)=\int_0^1\mu^{p-2}e^{-x/\mu}d\mu$ is the exponential integral. One third of these atoms are C and two thirds are F. Recoils that cross after further collisions, and atoms set moving by other recoils, are left out.

For a very thin film $s\simeq h/l$: there is little to deliver. For a thick one the formula tends to $2/3$, because only recoils from the lowest part of the film reach the interface without a further collision. It assumes that every ion keeps going straight down. Deflection alone raises the count slightly at first, because an oblique ion collides more often per unit depth: with the numbers used below it is about 0.72 at $h=3\lambda$. In a film several $\lambda$ thick the count falls mainly because ions come to rest; dropping ions below 5 eV gives about 0.25 at $h=3\lambda$. The count also ignores how slow the ions have become, so the energy must enter the rate separately.

**The rate has a maximum at finite thickness**

I now make a model choice: the reaction yield is proportional to the energy $E(h)$ that the ions carry to the interface (energy brought by the recoils is not counted) and to the supply, normalized to its thick-film value,

$$\theta(h)=\frac{s(h)}{2/3}=1-3E_4(h/l).$$

With ion flux $J$ and yield coefficient $k$, the SiO₂ removal flux is

$$r(h)=JkE_0\,e^{-h/\lambda}\,\theta(h).$$

Physical sputtering of bare oxide is omitted, so $r(0)=0$ refers to this chemical channel only.

The yield must not demand more atoms than are delivered. Each SiO₂ needs six film atoms, so

$$\frac{\text{demand}}{\text{supply}}=\frac{6kE_0e^{-h/\lambda}\theta}{(2/3)\theta}=9kE_0e^{-h/\lambda}.$$

The condition $kE_0\le1/9$ is enough at every thickness. It holds for C and F separately, since both demand and supply have the ratio 1:2.

Using $dE_4/dx=-E_3$,

$$\frac{r'}{r}=\frac{\theta'}{\theta}-\frac1\lambda,\qquad
\theta'=\frac3lE_3\!\left(\frac hl\right)>0.$$

As $h$ grows, $\theta'$ falls and $\theta$ rises from zero. Their ratio therefore falls steadily from infinity to zero and equals $1/\lambda$ once, at a thickness $h_*$. Below $h_*$ extra film helps by adding reactants; above it the loss of ion energy outweighs the gain in supply. That is the changeover you asked about. Its position depends on counting only the energy of the ions. Much of what they lose is carried on to the interface by recoils, so the total energy arriving there falls more slowly with $h$, and counting it would move the maximum to a thicker film. Counting the atoms left out of $s$ would move it the same way. The value of $h_*$ therefore belongs to this model and does not predict the film thickness in a reactor.

**Which thickness does the film choose?**

Let $n$ be the density of CF₂ units and $G$ their deposition flux, net of every loss except the interface reaction. I take $G$ as independent of $h$, and count delivered atoms that do not react as still belonging to the film. On oxide,

$$n\frac{dh}{dt}=G-2r(h).$$

For $0<G<G_c=2r(h_*)$, the equation $2r=G$ has two solutions, one on each side of $h_*$. Put $h=h_s+\delta$ near either one. Since $G-2r(h_s)=0$, first order gives

$$\frac{d\delta}{dt}=-\frac{2r'(h_s)}{n}\,\delta.$$

The thin solution has $r'>0$ and is stable: a slightly thicker film is consumed faster. The thick one has $r'<0$ and is unstable: a slightly thicker film is consumed more slowly and keeps growing. This rests on $G$ being constant. In general a steady state is stable when $G'(h_s)<2r'(h_s)$, so if the net deposition falls fast enough with thickness, for instance because ions also etch the film itself, a state with $r'<0$ can be stable, and there more deposition gives slower etching.

In the stable state $r=G/2$, so more deposition gives faster etching, up to $G_c$. For small $G$, $E_3(0)=1/2$ gives $\theta\simeq3h/(2l)$, and $G=2r$ becomes $h\simeq Gl/(3JkE_0)$. Above $G_c$ there is no steady state; the film grows and etching dies out. Your lid picture is right in that regime, and also below $G_c$ if the film starts thicker than the unstable solution.

**A numerical case**

These are round model parameters:

- ions: mass number 40, $E_0=250$ eV, $J=100$ nm⁻² s⁻¹
- film: $n=25$ nm⁻³, hence $n_{\rm at}=75$ nm⁻³; $\sigma=0.02$ nm²
- yield and deposition: $k=0.0004$ eV⁻¹, $G=9$ nm⁻² s⁻¹

Then $l=1/(75\times0.02)=0.667$ nm. With masses 12 and 19, $\gamma_{\rm C}=0.710$ and $\gamma_{\rm F}=0.873$, so $\bar\gamma=0.819$ and $\lambda=2(0.667)/0.819=1.63$ nm. Also $kE_0=0.10<1/9$.

Solving $r'=0$ numerically gives $h_*=0.70$ nm and $r(h_*)=4.93$ nm⁻² s⁻¹, hence $G_c=9.86$ nm⁻² s⁻¹. Root finding for $2r=9$ nm⁻² s⁻¹ gives a stable film of 0.42 nm and an unstable one of 1.10 nm. At the stable thickness

$$E=250\,e^{-0.419/1.628}\simeq193\ \text{eV},$$

so about 77% of the ion energy arrives with the ions. A Monte Carlo calculation with 200,000 ions, following the same collisions in three dimensions with deflection, also gives 193 eV per incident ion. Neglecting deflection is therefore harmless at this thickness.

The same calculation delivers 0.13 C and 0.26 F atoms per ion. Etching needs $2r/J=0.09$ C and $4r/J=0.18$ F. The delivered recoils carry 98 eV on average, which brings a further 38 eV or so per incident ion to the interface; the model rate leaves this out. The film thus supplies both elements while passing most of the ion energy.

Integrating the film equation for 120 s from an initial 0.05 nm gives:

| $G$ (nm⁻² s⁻¹) | final $h$ (nm) | SiO₂ flux (nm⁻² s⁻¹) |
|---:|---:|---:|
| 5 | 0.15 | 2.5 |
| 7 | 0.25 | 3.5 |
| 9 | 0.42 | 4.5 |
| 11 | 44 | below $10^{-10}$ |

Starting at 1.5 nm with $G=9$ nm⁻² s⁻¹ also leads to a thick film, 42 nm, and negligible etching. With $G$ independent of $h$, the same plasma can therefore etch or stop, depending on the film's history.

**Why silicon stops**

On silicon the film can lose fluorine while keeping carbon, so follow the areal densities $N_{\rm C}$ and $N_{\rm F}$ separately. Let $h=N_{\rm C}/n$ and multiply the rate by the remaining fluorine fraction, $R=r(h)N_{\rm F}/(2N_{\rm C})$:

$$\dot N_{\rm C}=G-qR,\qquad \dot N_{\rm F}=2G-4R,$$

with $q=2$ on oxide and $q=0$ on silicon. Subtracting twice the first equation from the second gives

$$\frac{d}{dt}(N_{\rm F}-2N_{\rm C})=(2q-4)R.$$

On oxide this is zero, so a CF₂ film stays CF₂. On silicon it is $-4R$: the film loses fluorine relative to CF₂ while etching lasts, so $R\le r$. Its thickness grows at the constant rate $G/n$, so $dt=(n/G)\,dh$ and the total number of Si atoms removed per area obeys

$$\int R\,dt\le\frac nG\int_{h_0}^{\infty}r(h)\,dh,$$

where $h_0$ is the initial thickness. The integral is finite because $r$ decays exponentially. Silicon etching must stop even though I have given it the same $k$ as oxide.

With 50 Si atoms per nm³ and $h_0=0.05$ nm, the bound is 0.69 nm of silicon; numerical integration gives 0.40 nm after 120 s, under a film grown to 43 nm. The F/C ratio dips to about 1.0 after 3 s and recovers to 1.93, so what stops the etch is the accumulating carbon, not a lack of fluorine. These figures depend on setting $h=N_{\rm C}/n$: taking the thickness from all atoms, $h=(N_{\rm C}+N_{\rm F})/3n$, with the fluorine atom fraction relative to CF₂ as the factor, silicon still stops, but at about 0.73 nm. With 22 SiO₂ units per nm³, the oxide loses 24.3 nm in the same time, at a steady $4.5/22=0.20$ nm/s, or 12 nm/min. The depth ratio is about 61. It is not a material constant: it rises with time, because the oxide continues to etch and the silicon has practically stopped.

**Where the model can fail**

The silicon result assumes net deposition of CF₂. If fluorine from the gas removes carbon as fast as it arrives, and also replaces the fluorine used by the reaction, silicon can go on etching under a film that no longer grows. The model also spreads fluorine loss over the whole film, whereas depletion could be concentrated near the interface.

A film of 0.42 nm is on the scale of a molecular layer, so its thickness is best read as an average coverage. The small yield was chosen so that uncollided recoils suffice; it is not a prediction for a reactor.

The maximum does not depend on having no energy threshold. I replaced the yield by $k(E-30\ \text{eV})$, set to zero below 30 eV, and averaged it over simulated ion energies. Among seven thicknesses from 0.1 to 2.5 nm, the rate was largest at 0.7 nm: 4.0 nm⁻² s⁻¹, against 1.6 at 0.1 nm and 1.2 at 2.5 nm. This threshold keeps the maximum at a similar thickness but lowers it, so $G_c$ drops to about 8 nm⁻² s⁻¹. The case $G=9$ nm⁻² s⁻¹ then has no steady state; steady etching survives only at smaller $G$.
